**Inverse relativistic metric and direct X2C Hamiltonian**

The program tests $\tilde S^{-1}=C_LC_L^\dagger$ and $h=SC_2EC_2^\dagger S$ with $C_2=C_L(C_L^\dagger SC_L)^{-1/2}$. Here $S$ is the overlap matrix, $\tilde S$ the relativistic metric, and $C_L$ and $E$ are the large-component coefficients and energies of all positive-energy solutions of the matrix Dirac equation. An independent decoupling matrix $X$ comes from a matrix sign iteration, and the conventional X2C Hamiltonian built from it is asserted to agree with the direct formula. These assertions cover three angular symmetries, complex Hermitian matrices, a degenerate spectrum and the two-Gaussian example; the largest relative discrepancy printed is $8.9\times10^{-15}$. The program also asserts that the integrals agree with quadrature and that the required number of solutions lies above the small-component bound. For Th$^{89+}$ with a point nucleus, four levels from 25 Gaussians per symmetry are asserted to match the closed Dirac formula within a relative tolerance of $3\times10^{-4}$. The output gives −125655.5 eV for $1s_{1/2}$, against −125655.6 eV from the formula.

## Check in Python

```python
"""
Result under test (atomic units, rest energy subtracted):
  inverse relativistic metric:  inv(St) = CL CL^dagger
  X2C Hamiltonian:              h = S C2 E C2^dagger S,
                                C2 = CL (CL^dagger S CL)^(-1/2)
S, T, V : overlap, kinetic and potential matrices of the large basis
W       : matrix of (sigma.p) V (sigma.p);  c : speed of light
CL, CS  : large and small coefficients of all positive-energy solutions
          of the Dirac matrix equation with restricted kinetic balance
E       : their energies;  X = CS inv(CL);  St = S + X^dagger T X/(2c^2)
The comparison side gets X from a matrix sign iteration (no eigenvectors)
and builds the X2C Hamiltonian in the conventional way.
Example: one-electron ion of thorium, point nucleus.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh, inv, svd, cholesky, block_diag
from scipy.special import gamma

C_LIGHT = 1.0 / constants.fine_structure
HARTREE = constants.physical_constants["Hartree energy in eV"][0]
BOHR = constants.physical_constants["Bohr radius"][0] * 1e10
Z_TH = 90


def radial_moment(m, a):
    """Integral of r^m exp(-a r^2) from zero to infinity."""
    return gamma((m + 1) / 2) / (2 * a ** ((m + 1) / 2))


def atomic_matrices(kappa, exponents, charge, normalize=True):
    """S, T, V, W for radial functions r^l exp(-zeta r^2)."""
    l = kappa if kappa > 0 else -kappa - 1
    q = l + 1 + kappa
    z = np.asarray(exponents, float)
    a = z[:, None] + z[None, :]
    zz = z[:, None] * z[None, :]
    S = radial_moment(2 * l + 2, a)
    V = -charge * radial_moment(2 * l + 1, a)
    T = 2 * zz * radial_moment(2 * l + 4, a)
    W = -4 * charge * zz * radial_moment(2 * l + 3, a)
    if q:
        T = T + 0.5 * (q * q * radial_moment(2 * l, a)
                       - 2 * q * a * radial_moment(2 * l + 2, a))
        W = W - charge * (q * q * radial_moment(2 * l - 1, a)
                          - 2 * q * a * radial_moment(2 * l + 1, a))
    if normalize:
        d = 1 / np.sqrt(np.diag(S))
        S, T, V, W = [m * d[:, None] * d[None, :] for m in (S, T, V, W)]
    return S, T, V, W


def dirac_pair(S, T, V, W, c):
    D = np.block([[V, T], [T, W / (4 * c**2) - T]])
    return D, block_diag(S, T / (2 * c**2))


def hermitian_power(m, p):
    w, u = eigh(m)
    return (u * w**p) @ u.conj().T


def dirac_solutions(S, T, V, W, c):
    n = len(S)
    energies, C = eigh(*dirac_pair(S, T, V, W, c))
    signs = np.where(C[0].real < 0, -1.0, 1.0)
    return energies, C * signs, n


def direct_hamiltonian(S, E, CL):
    """X2C Hamiltonian from energies and large coefficients only."""
    root = hermitian_power(S, 0.5)
    left, singular, right = svd(root @ CL)
    B = root @ (left @ right)
    return (B * E) @ B.conj().T, singular


def decoupling_from_sign(S, T, V, W, c):
    """X from the spectral projector, by Newton iteration for the sign."""
    n = len(S)
    D, M = dirac_pair(S, T, V, W, c)
    low = cholesky(M, lower=True)
    low_inv = inv(low)
    Y = low_inv @ D @ low_inv.conj().T / c**2 + np.eye(2 * n)
    for _ in range(60):
        Y = 0.5 * (Y + inv(Y))
        Y = 0.5 * (Y + Y.conj().T)
    P = low_inv.conj().T @ (np.eye(2 * n) + Y) @ low.conj().T / 2
    return P[n:, :n] @ inv(P[:n, :n])


def conventional_x2c(S, T, V, W, c):
    X = decoupling_from_sign(S, T, V, W, c)
    Xd = X.conj().T
    St = S + Xd @ T @ X / (2 * c**2)
    Lt = V + T @ X + Xd @ T + Xd @ (W / (4 * c**2) - T) @ X
    r, ri = hermitian_power(S, 0.5), hermitian_power(S, -0.5)
    R = ri @ hermitian_power(ri @ St @ ri, -0.5) @ r
    return X, St, Lt, R, R.conj().T @ Lt @ R


def relative_gap(a, b):
    return np.linalg.norm(a - b) / np.linalg.norm(b)


def small_block_top(T, W, c):
    return eigh(W / (4 * c**2) - T, T / (2 * c**2), eigvals_only=True)[-1]


def verify(S, T, V, W, c):
    """Compare both routes; return the largest relative discrepancy."""
    energies, C, n = dirac_solutions(S, T, V, W, c)
    E, CL, CS = energies[n:], C[:n, n:], C[n:, n:]
    b = small_block_top(T, W, c)
    assert b < -2 * c**2 and E[0] > b
    assert energies[n - 1] <= b + 1e-9 * abs(b)
    X, St, Lt, R, h_conv = conventional_x2c(S, T, V, W, c)
    G = CL @ CL.conj().T
    h, singular = direct_hamiltonian(S, E, CL)
    C2 = CL @ hermitian_power(CL.conj().T @ S @ CL, -0.5)
    h_lowdin = (S @ C2 * E) @ C2.conj().T @ S
    NL = C[:n, :n]
    r, ri = hermitian_power(S, 0.5), hermitian_power(S, -0.5)
    R_from_G = ri @ hermitian_power(r @ G @ r, 0.5) @ r
    gaps = [
        relative_gap(G, inv(St)),
        relative_gap(St @ G, np.eye(n)),
        relative_gap(CS, X @ CL),
        relative_gap(G + NL @ NL.conj().T, inv(S)),
        relative_gap((St @ CL * E) @ CL.conj().T @ St, Lt),
        relative_gap(R.conj().T @ St @ R, S),
        relative_gap(R_from_G, R),
        relative_gap(h, h_conv),
        relative_gap(h_lowdin, h_conv),
        relative_gap(eigh(h_conv, S, eigvals_only=True), E),
    ]
    assert max(gaps) < 1e-7, gaps
    assert singular.max() <= 1 + 1e-10
    return max(gaps)


def check_integrals(kappa):
    """Quadrature from the definitions, with a complex-step derivative."""
    l = kappa if kappa > 0 else -kappa - 1
    z = [0.7, 1.9]
    S, T, V, W = atomic_matrices(kappa, z, 1.0, normalize=False)

    def f(i, r):
        return r**l * np.exp(-z[i] * r * r)

    def sp(i, r):
        slope = np.imag(f(i, r + 1e-20j)) / 1e-20
        return slope + (1 + kappa) * f(i, r) / r

    def minus_half_laplacian(i, r):
        return -0.5 * (4 * z[i]**2 * r * r - 2 * z[i] * (2 * l + 3)) * f(i, r)

    for i, j in ((0, 0), (0, 1), (1, 1)):
        trials = (
            (S, lambda r: f(i, r) * f(j, r) * r * r),
            (T, lambda r: f(i, r) * minus_half_laplacian(j, r) * r * r),
            (V, lambda r: -f(i, r) * f(j, r) * r),
            (W, lambda r: -sp(i, r) * sp(j, r) * r),
        )
        for matrix, integrand in trials:
            value = quad(integrand, 0, 9, epsabs=1e-12, epsrel=1e-11)[0]
            assert abs(value - matrix[i, j]) < 1e-9


def point_nucleus_level(n, kappa):
    za = Z_TH / C_LIGHT
    g = np.sqrt(kappa**2 - za**2)
    return C_LIGHT**2 * (1 / np.sqrt(1 + (za / (n - abs(kappa) + g))**2) - 1)


def show(label, values, unit, digits=6):
    numbers = ", ".join(f"{v:.{digits}f}" for v in np.ravel(values))
    print(f"{label}: {numbers} {unit}".rstrip())


def upper(m):
    return [m[0, 0], m[0, 1], m[1, 1]]


# ---- tests of the integrals and of the matrix identities ----
worst = 0.0
for kappa in (-1, 1, -2):
    check_integrals(kappa)
    medium = 0.05 * Z_TH**2 * 4.0 ** np.arange(8)
    mats = atomic_matrices(kappa, medium, Z_TH)
    worst = max(worst, verify(*mats, C_LIGHT))

rng = np.random.default_rng(7)


def random_positive(n):
    B = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    return B @ B.conj().T / n


one = np.eye(6)
generic = (one + 0.1 * random_positive(6), one + random_positive(6),
           -one - 0.5 * random_positive(6), -one - random_positive(6))
worst = max(worst, verify(*generic, 4.0))
doubled = [np.kron(m, np.eye(2)) for m in generic]
worst = max(worst, verify(*doubled, 4.0))

# ---- two-function example ----
exps_angstrom = np.array([8000.0, 60000.0])
S, T, V, W = atomic_matrices(-1, exps_angstrom * BOHR**2, Z_TH)
worst = max(worst, verify(S, T, V, W, C_LIGHT))
energies, C, n = dirac_solutions(S, T, V, W, C_LIGHT)
E, CL, CS = energies[n:], C[:n, n:], C[n:, n:]
X, St, Lt, R, h_conv = conventional_x2c(S, T, V, W, C_LIGHT)
h, singular = direct_hamiltonian(S, E, CL)
G_large = CL.T @ S @ CL
G_inv_root = hermitian_power(G_large, -0.5)
C2 = CL @ G_inv_root
wrong = eigh(Lt, S, eigvals_only=True)
right = eigh(h, S, eigvals_only=True)
assert abs(wrong[0] - E[0]) > 1e-3 * abs(E[0])

print("Two s-type Gaussians, one-electron Th ion, point nucleus")
print("Symmetric matrices: entries 11, 12, 22; others: 11, 12, 21, 22")
print(f"nuclear charge: {Z_TH}")
show("speed of light", C_LIGHT, "atomic units")
show("exponents", exps_angstrom, "angstrom^-2", 1)
show("S", upper(S), "")
show("T", upper(T) * np.array(HARTREE), "eV", 2)
show("V", upper(V) * np.array(HARTREE), "eV", 2)
show("W/(4c^2)", np.array(upper(W)) * HARTREE / (4 * C_LIGHT**2), "eV", 2)
show("small metric T/(2c^2)", np.array(upper(T)) / (2 * C_LIGHT**2), "")
show("-2c^2", -2 * C_LIGHT**2 * HARTREE, "eV", 2)
show("top b of small-small block",
     small_block_top(T, W, C_LIGHT) * HARTREE, "eV", 2)
show("all four Dirac eigenvalues", energies * HARTREE, "eV", 2)
show("CL (columns are solutions)", CL, "")
show("CS (columns are solutions)", CS, "")
show("X from sign iteration", X, "")
show("relativistic metric St", upper(St), "")
show("inverse of St", upper(inv(St)), "")
show("CL CL^dagger", upper(CL @ CL.T), "")
show("CL^dagger S CL", upper(G_large), "")
show("(CL^dagger S CL)^(-1/2)", upper(G_inv_root), "")
show("singular values of S^(1/2) CL", singular, "")
show("small-component weight, lowest state", 1 - G_large[0, 0], "")
show("C2 (columns are solutions)", C2, "")
show("h, direct formula", np.array(upper(h)) * HARTREE, "eV", 2)
show("h, conventional route", np.array(upper(h_conv)) * HARTREE, "eV", 2)
show("T+V, nonrelativistic", np.array(upper(T + V)) * HARTREE, "eV", 2)
show("eigenvalues of h with S", right * HARTREE, "eV", 2)
show("eigenvalues of Lt wrongly paired with S", wrong * HARTREE, "eV", 2)

# ---- large basis against the closed point-nucleus formula ----
large = 0.01 * Z_TH**2 * 2.4 ** np.arange(25)
print(f"Large basis: {len(large)} Gaussians per symmetry, ratio 2.4")
print(f"exponent range: {large[0] / BOHR**2:.3e} to "
      f"{large[-1] / BOHR**2:.3e} angstrom^-2")
levels = {}
for kappa, states in ((-1, ((1, "1s1/2"), (2, "2s1/2"))),
                      (1, ((2, "2p1/2"),)), (-2, ((2, "2p3/2"),))):
    S, T, V, W = atomic_matrices(kappa, large, Z_TH)
    energies, C, n = dirac_solutions(S, T, V, W, C_LIGHT)
    assert energies[n] > small_block_top(T, W, C_LIGHT)
    h, _ = direct_hamiltonian(S, energies[n:], C[:n, n:])
    x2c = eigh(h, S, eigvals_only=True)
    nonrel = eigh(T + V, S, eigvals_only=True)
    for k, (number, name) in enumerate(states):
        formula = point_nucleus_level(number, kappa)
        # finite Gaussians cannot follow the singularity at the nucleus
        assert abs(x2c[k] / formula - 1) < 3e-4, (name, x2c[k], formula)
        levels[name] = x2c[k]
        print(f"{name}: X2C {x2c[k] * HARTREE:.1f}, closed formula "
              f"{formula * HARTREE:.1f}, nonrelativistic "
              f"{nonrel[k] * HARTREE:.1f} eV")
show("2p3/2 - 2p1/2 splitting, X2C",
     (levels["2p3/2"] - levels["2p1/2"]) * HARTREE, "eV", 1)
show("1s1/2 X2C energy", levels["1s1/2"], "hartree", 2)
print(f"largest relative discrepancy in identity tests: {worst:.1e}")
print("every check passed")
```

Printed output:

```
Two s-type Gaussians, one-electron Th ion, point nucleus
Symmetric matrices: entries 11, 12, 22; others: 11, 12, 21, 22
nuclear charge: 90
speed of light: 137.035999 atomic units
exponents: 8000.0, 60000.0 angstrom^-2
S: 1.000000, 0.517264, 1.000000
T: 91439.57, 83467.82, 685796.78 eV
V: -184973.43, -197249.71, -506570.61 eV
W/(4c^2): -11033.22, -20762.59, -226617.88 eV
small metric T/(2c^2): 0.089471, 0.081671, 0.671035
-2c^2: -1021997.90 eV
top b of small-small block: -1135501.64 eV
all four Dirac eigenvalues: -1960777.49, -1222185.47, -116549.77, 134850.28 eV
CL (columns are solutions): 0.767727, 0.791303, 0.276363, -0.947074
CS (columns are solutions): 0.793123, 0.595790, 0.213966, -0.650225
X from sign iteration: 0.968301, 0.179954, 0.024258, 0.706830
relativistic metric St: 1.088121, 0.600615, 1.358929
inverse of St: 1.215565, -0.537251, 0.973326
CL CL^dagger: 1.215565, -0.537251, 0.973326
CL^dagger S CL: 0.885278, 0.082787, 0.747811
(CL^dagger S CL)^(-1/2): 1.066859, -0.056717, 1.161038
singular values of S^(1/2) CL: 0.961325, 0.841988
small-component weight, lowest state: 0.114722
C2 (columns are solutions): 0.774175, 0.875189, 0.348556, -1.115263
h, direct formula: -94178.97, -109974.65, -6188.99 eV
h, conventional route: -94178.97, -109974.65, -6188.99 eV
T+V, nonrelativistic: -93533.86, -113781.89, 179226.17 eV
eigenvalues of h with S: -116549.77, 134850.28 eV
eigenvalues of Lt wrongly paired with S: -132232.43, 181415.13 eV
Large basis: 25 Gaussians per symmetry, ratio 2.4
exponent range: 2.893e+02 to 3.858e+11 angstrom^-2
1s1/2: X2C -125655.5, closed formula -125655.6, nonrelativistic -110206.0 eV
2s1/2: X2C -32443.5, closed formula -32443.8, nonrelativistic -27550.9 eV
2p1/2: X2C -32444.5, closed formula -32443.8, nonrelativistic -27551.3 eV
2p3/2: X2C -28337.0, closed formula -28337.2, nonrelativistic -27551.3 eV
2p3/2 - 2p1/2 splitting, X2C: 4107.5 eV
1s1/2 X2C energy: -4617.75 hartree
largest relative discrepancy in identity tests: 8.9e-15
every check passed
```
